# Why surface stress shifts a spherical cavity wall by a fixed distance: verification in Python

```python
"""
Result under test: surface stress f moves the wall of an empty spherical
cavity in an infinite isotropic elastic solid by u = -f/(2 mu), for every
cavity radius a and every bulk modulus K.
Symbols: mu shear modulus, K bulk modulus, u radial displacement (outward
positive), f surface stress, gamma surface energy, Ks surface elastic modulus
(surface stress = f + 2 Ks u/a), b outer radius of a finite body.
Units: nm, GPa, N/m. They are consistent because 1 N/m = 1 GPa nm.
The independent road is a radial finite-element minimization of the energy,
which assumes neither the form of the field nor zero volume change.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq

PI = np.pi


def minimize_energy(r, K, mu, inner_force=0.0, outer_force=0.0, inner_spring=0.0):
    """Nodal radial displacements that minimize elastic energy minus load work."""
    lam = K - 2 * mu / 3
    h = np.diff(r)
    mid = (r[1:] + r[:-1]) / 2
    weight = 4 * PI * mid**2 * h
    radial = np.array([-1 / h, 1 / h])
    hoop = np.array([0.5 / mid, 0.5 / mid])

    def entry(i, j):
        return weight * ((lam + 2 * mu) * radial[i] * radial[j]
                         + 2 * lam * (radial[i] * hoop[j] + hoop[i] * radial[j])
                         + 4 * (lam + mu) * hoop[i] * hoop[j])

    band = np.zeros((2, len(r)))
    band[1, :-1] += entry(0, 0)
    band[1, 1:] += entry(1, 1)
    band[0, 1:] = entry(0, 1)
    band[1, 0] += inner_spring
    load = np.zeros(len(r))
    load[0] = inner_force
    load[-1] = outer_force
    return solveh_banded(band, load)


def area_slope(radius):
    """Change of sphere area per radial displacement, by central difference."""
    d = 1e-4 * radius
    return 4 * PI * ((radius + d)**2 - (radius - d)**2) / (2 * d)


def cavity_grid(a, b, n=4000):
    return np.geomspace(a, b, n + 1)


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


# Rough typical values for aluminium
f = 1.0
gamma = 1.0
C11, C12, C44 = 107.0, 61.0, 28.0
Ks = 5.0
K = (C11 + 2 * C12) / 3
C_prime = (C11 - C12) / 2
mu = (2 * C_prime + 3 * C44) / 5
radii = [2.0, 5.0, 20.0]
far = 4000.0
shift = -f / (2 * mu)

print("INPUTS (rough values for aluminium)")
print(f"surface stress f = {f:.2f} N/m; surface energy = {gamma:.2f} J/m^2")
print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"shear modulus mu (Voigt) = {mu:.2f} GPa; bulk modulus K = {K:.2f} GPa")
print(f"formula wall shift -f/(2 mu) = {shift:.5f} nm = {1000*shift:.2f} pm")

# Radius independence, wall stresses and zero volume change
print("CAVITY, finite-element energy minimum")
for a in radii:
    r = cavity_grid(a, far)
    u = minimize_energy(r, K, mu, inner_force=-f * area_slope(a))
    mid = (r[1:] + r[:-1]) / 2
    e_r = np.diff(u) / np.diff(r)
    e_t = (u[1:] + u[:-1]) / (2 * mid)
    dilation = e_r + 2 * e_t
    s_r = (K - 2 * mu / 3) * dilation + 2 * mu * e_r
    s_t = (K - 2 * mu / 3) * dilation + 2 * mu * e_t
    to_wall = (a - mid[0]) / (mid[1] - mid[0])
    wall_r = s_r[0] + to_wall * (s_r[1] - s_r[0])
    wall_t = s_t[0] + to_wall * (s_t[1] - s_t[0])
    assert close(u[0], shift, 1e-4)
    assert close(wall_r, 2 * f / a, 1e-3)
    assert close(wall_t, -f / a, 1e-3)
    assert np.max(np.abs(dilation)) < 1e-3 * abs(u[0] / a)
    print(f"a = {a:4.0f} nm: u = {u[0]:.5f} nm, u/a = {100*u[0]/a:.3f} %, "
          f"radial {wall_r:.3f} GPa, hoop {wall_t:.3f} GPa")
    print(f"   wall stiffness 4 mu/a = {4*mu/a:.2f} GPa/nm")

# Bulk modulus independence, and mesh convergence
a = 5.0
for K_test in (10.0, 1000.0):
    u = minimize_energy(cavity_grid(a, far), K_test, mu, -f * area_slope(a))[0]
    assert close(u, shift, 1e-3)
    print(f"a = 5 nm with K = {K_test:.0f} GPa: u = {u:.5f} nm")
fine = minimize_energy(cavity_grid(a, far), K, mu, -f * area_slope(a))[0]
coarse = minimize_energy(cavity_grid(a, far, 2000), K, mu, -f * area_slope(a))[0]
assert abs(fine - coarse) < 1e-4 * abs(shift)
print(f"mesh shift, 2000 to 4000 elements = {abs(fine-coarse):.1e} nm")

# Energy balance: integrate the strain energy density of u = A/r^2
A = shift * a**2
elastic = quad(lambda x: 4 * PI * x**2 * mu
               * ((-2 * A / x**3)**2 + 2 * (A / x**3)**2), a, np.inf)[0]
surface = f * area_slope(a) * shift
assert close(elastic, 8 * PI * mu * a * shift**2, 1e-6)
assert close(elastic + surface, -2 * PI * f**2 * a / mu, 1e-6)
fe_energy = 0.5 * (-f * area_slope(a)) * fine
assert close(fe_energy, elastic, 1e-3)
to_eV = 1e-18 / constants.e
print("ENERGY at a = 5 nm")
print(f"surface work {surface*to_eV:.3f} eV, elastic energy {elastic*to_eV:.3f} eV, "
      f"sum {(surface+elastic)*to_eV:.3f} eV")

# Solid sphere for contrast
print("CONTRASTS")
for R in (2.0, 20.0):
    u_sphere = minimize_energy(np.linspace(0, R, 2001), K, mu,
                               outer_force=-f * area_slope(R))[-1]
    assert close(u_sphere, -2 * f / (3 * K), 1e-3)
    print(f"solid sphere, radius {R:.0f} nm: u = {u_sphere:.5f} nm")

# Gas pressure for contrast and as a neglected effect
atm = constants.atm * 1e-9
for size in (2.0, 20.0):
    u_gas = minimize_energy(cavity_grid(size, far), K, mu,
                            inner_force=4 * PI * size**2 * atm)[0]
    assert close(u_gas, atm * size / (4 * mu), 1e-3)
    print(f"gas at 1 atm, a = {size:.0f} nm: u = {u_gas:.2e} nm")

print("NEGLECTED EFFECTS")
# Surface elasticity, either sign
for modulus in (Ks, -Ks):
    for size in (2.0, 20.0):
        u = minimize_energy(cavity_grid(size, far), K, mu, -f * area_slope(size),
                            inner_spring=16 * PI * modulus)[0]
        assert close(u, -f / (2 * (mu + modulus / size)), 1e-3)
        print(f"surface modulus {modulus:+.0f} N/m (rough size), a = {size:.0f} nm: "
              f"u = {u:.5f} nm ({100*(u/shift-1):+.1f} %)")

# Finite body with a traction-free outer boundary
for ratio in (2.0, 5.0):
    phi = ratio**-3
    u = minimize_energy(cavity_grid(a, ratio * a), K, mu, -f * area_slope(a))[0]
    assert close(u, shift * (1 + 4 * mu * phi / (3 * K)) / (1 - phi), 1e-4)
    print(f"no surface stress on outer face, outer radius b = {ratio:.0f} a: u = {u:.5f} nm ({100*(u/shift-1):+.1f} %)")

# Remote hydrostatic tension
remote = 0.1
for size in radii:
    u = minimize_energy(cavity_grid(size, far), K, mu,
                        outer_force=4 * PI * far**2 * remote)[0]
    assert close(u, remote * size * (1 / (3 * K) + 1 / (4 * mu)), 1e-3)
    print(f"remote tension {1000*remote:.0f} MPa, a = {size:.0f} nm: added u = {u:+.5f} nm")


# Finite strain: incompressible neo-Hookean solid, f taken per deformed length
def finite_strain_shift(a0):
    def imbalance(a1):
        def integrand(s):
            # s = a1/r; the reference radius follows from conserved volume
            stretch = (1 + (a0**3 - a1**3) * (s / a1)**3)**(-1 / 3)
            return 2 * mu * (stretch**2 - stretch**-4) / s
        wall_stress = -quad(integrand, 0, 1, epsabs=1e-12, epsrel=1e-10)[0]
        return wall_stress - 2 * f / a1
    return brentq(imbalance, 0.8 * a0, a0, xtol=1e-12) - a0


deviation = {s: finite_strain_shift(s) / shift - 1 for s in (2.0, 4.0, 200.0)}
assert abs(deviation[200.0]) < 1e-3
assert close(deviation[2.0] / deviation[4.0], 2.0, 0.1)
print(f"finite strain in the neo-Hookean model, a = 2 nm: change of shift = {100*deviation[2.0]:+.2f} %")

# Cubic anisotropy: trial-field modulus by quadrature over directions
nodes, gauss = np.polynomial.legendre.leggauss(20)
energy_mean = 0.0
for z, w in zip(nodes, gauss):
    for angle in 2 * PI * np.arange(40) / 40:
        s = np.sqrt(1 - z**2)
        n = np.array([s * np.cos(angle), s * np.sin(angle), z])
        e = np.eye(3) - 3 * np.outer(n, n)
        d = np.diag(e)
        cross = d[0] * d[1] + d[1] * d[2] + d[2] * d[0]
        shear = e[0, 1]**2 + e[1, 2]**2 + e[2, 0]**2
        density = 0.5 * (C11 * d @ d + 2 * C12 * cross + 4 * C44 * shear)
        energy_mean += density * w / 2 / 40
mu_trial = energy_mean / 6
assert close(mu_trial, mu, 1e-10)


def stiffness_matrix(c11, c12, c44):
    matrix = np.diag([c11 - c12] * 3 + [2 * c44] * 3)
    matrix[:3, :3] += c12
    return matrix


softer = stiffness_matrix(K + 4 * C_prime / 3, K - 2 * C_prime / 3, C_prime)
assert np.linalg.eigvalsh(stiffness_matrix(C11, C12, C44) - softer).min() > -1e-9
print(f"cubic crystal: mean inward shift (upper bound is loose) between {f/(2*mu_trial):.5f} "
      f"and {f/(2*C_prime):.5f} nm (C' = {C_prime:.1f} GPa)")

# Thermal softening and ideal strength
softening = 5e-4
mu_hot = mu * (1 - softening * 100)
print(f"softening {100*softening:.2f} %/K (rough), 100 K hotter: u = {-f/(2*mu_hot):.5f} nm")
shear_wall = 3 * f / (2 * 2.0)
print(f"wall shear stress, a = 2 nm: {shear_wall:.3f} GPa; "
      f"ideal strength mu/(2 pi) = {mu/(2*PI):.2f} GPa")

# Shrinkage by vacancy diffusion, driven by surface energy
D0, Q, omega = 1e-5, 1.3, 0.0166
geometry = 1 / quad(lambda x: 1 / (4 * PI * x**2), a, np.inf)[0]
assert close(geometry, 4 * PI * a, 1e-6)
print(f"diffusion inputs (rough): D0 = {D0:.0e} m^2/s, Q = {Q:.1f} eV, "
      f"atomic volume = {omega:.4f} nm^3")
for T in (300.0, 400.0):
    kT = constants.k * T / constants.e
    D = D0 * 1e18 * np.exp(-Q / kT)
    drive = np.expm1(2 * gamma * omega * to_eV / (a * kT))
    rate = geometry * D * drive / (4 * PI * a**2)
    print(f"T = {T:.0f} K, a = 5 nm: shrinkage {rate:.2e} nm/s, "
          f"equals elastic shift after {abs(shift)/rate:.2e} s")

print("every check passed")
```

Printed output:

```
INPUTS (rough values for aluminium)
surface stress f = 1.00 N/m; surface energy = 1.00 J/m^2
C11, C12, C44 = 107, 61, 28 GPa
shear modulus mu (Voigt) = 26.00 GPa; bulk modulus K = 76.33 GPa
formula wall shift -f/(2 mu) = -0.01923 nm = -19.23 pm
CAVITY, finite-element energy minimum
a =    2 nm: u = -0.01923 nm, u/a = -0.962 %, radial 1.000 GPa, hoop -0.500 GPa
   wall stiffness 4 mu/a = 52.00 GPa/nm
a =    5 nm: u = -0.01923 nm, u/a = -0.385 %, radial 0.400 GPa, hoop -0.200 GPa
   wall stiffness 4 mu/a = 20.80 GPa/nm
a =   20 nm: u = -0.01923 nm, u/a = -0.096 %, radial 0.100 GPa, hoop -0.050 GPa
   wall stiffness 4 mu/a = 5.20 GPa/nm
a = 5 nm with K = 10 GPa: u = -0.01923 nm
a = 5 nm with K = 1000 GPa: u = -0.01923 nm
mesh shift, 2000 to 4000 elements = 5.4e-08 nm
ENERGY at a = 5 nm
surface work -15.083 eV, elastic energy 7.542 eV, sum -7.542 eV
CONTRASTS
solid sphere, radius 2 nm: u = -0.00873 nm
solid sphere, radius 20 nm: u = -0.00873 nm
gas at 1 atm, a = 2 nm: u = 1.95e-06 nm
gas at 1 atm, a = 20 nm: u = 1.95e-05 nm
NEGLECTED EFFECTS
surface modulus +5 N/m (rough size), a = 2 nm: u = -0.01754 nm (-8.8 %)
surface modulus +5 N/m (rough size), a = 20 nm: u = -0.01905 nm (-1.0 %)
surface modulus -5 N/m (rough size), a = 2 nm: u = -0.02128 nm (+10.6 %)
surface modulus -5 N/m (rough size), a = 20 nm: u = -0.01942 nm (+1.0 %)
no surface stress on outer face, outer radius b = 2 a: u = -0.02323 nm (+20.8 %)
no surface stress on outer face, outer radius b = 5 a: u = -0.01946 nm (+1.2 %)
remote tension 100 MPa, a = 2 nm: added u = +0.00280 nm
remote tension 100 MPa, a = 5 nm: added u = +0.00699 nm
remote tension 100 MPa, a = 20 nm: added u = +0.02796 nm
finite strain in the neo-Hookean model, a = 2 nm: change of shift = -0.72 %
cubic crystal: mean inward shift (upper bound is loose) between 0.01923 and 0.02174 nm (C' = 23.0 GPa)
softening 0.05 %/K (rough), 100 K hotter: u = -0.02024 nm
wall shear stress, a = 2 nm: 0.750 GPa; ideal strength mu/(2 pi) = 4.14 GPa
diffusion inputs (rough): D0 = 1e-05 m^2/s, Q = 1.3 eV, atomic volume = 0.0166 nm^3
T = 300 K, a = 5 nm: shrinkage 1.15e-09 nm/s, equals elastic shift after 1.67e+07 s
T = 400 K, a = 5 nm: shrinkage 1.94e-04 nm/s, equals elastic shift after 9.89e+01 s
every check passed
```
